# Steady thickness of an oxide scale that spalls every cycle

## Problem

A metal part is heated and cooled repeatedly. During the hot period of each cycle, of length $dt$, its oxide scale thickens parabolically, so that the square of the thickness increases by $k\,dt$. On cooling, 10 percent of the thickness then present is shed. The loss is uniform over the surface, and the remaining scale continues to grow by the same law in the next hot period. The constants $k$ and $dt$ and the lost fraction are the same in every cycle.

1. Show that the steady thickness just before the loss is $2.29\sqrt{k\,dt}$.
2. Show that this state is reached from any starting thickness, and find how many cycles bring an initially bare surface within 1 percent of it.
3. Generalize the result to a lost fraction $q$, and discuss small and large $q$.
4. Evaluate the result for an alumina scale with $k=0.10\ \mu\mathrm{m}^2/\mathrm{h}$ and $dt=1.0$ h. Estimate how far the main simplifications of the model move the answer.

## Solution

### 1. The steady state

Let $x$ be the scale thickness. The constant $k$ is defined here by $x^2=kt$ for growth from bare metal. Differentiation gives $2x\,dx/dt=k$, or

$$\frac{dx}{dt}=\frac{k}{2x}.$$

A thicker scale grows more slowly, as expected when the reacting species must diffuse through it. Some authors write the law as $x^2=2k't$. Then $k=2k'$, and the coefficient in front of $\sqrt{k'dt}$ is larger than the one found below by a factor $\sqrt2$.

The growth rate depends on the present thickness alone. A scale that has lost some oxide therefore grows like a younger scale of the same thickness. If a hot period begins at thickness $x_a$ and ends at $x_b$, integration of $d(x^2)/dt=k$ gives

$$x_b^2=x_a^2+k\,dt .$$

Let $X_n$ be the thickness just before the $n$th loss. The loss removes $0.1X_n$ and leaves $0.9X_n$, whose square is $0.81X_n^2$. The next hot period adds $k\,dt$ to that square:

$$X_{n+1}^2=0.81\,X_n^2+k\,dt. \tag{1}$$

In the steady state $X_{n+1}=X_n=X$, so

$$X^2-0.81X^2=k\,dt,\qquad 0.19\,X^2=k\,dt .$$

Thickness is positive, so the positive root is taken:

$$\boxed{X=\sqrt{\frac{k\,dt}{0.19}}=2.29\sqrt{k\,dt}} \tag{2}$$

The number 0.19 appears, rather than 0.10, because growth adds to the squared thickness, and a 10 percent loss of thickness is a 19 percent loss of its square. Just after the loss the thickness is $0.9X=2.06\sqrt{k\,dt}$, so it matters at which point of the cycle the scale is measured.

Equation (2) can also be read as an age. An uninterrupted scale has thickness $X$ at the time $t=X^2/k=dt/0.19=5.26\,dt$. Each loss sets this effective age back by 19 percent, which is one hot period, and the next hot period restores it.

### 2. Approach to the steady state

The steady value satisfies $X^2=0.81X^2+k\,dt$. Subtracting this from (1) removes the constant term:

$$X_{n+1}^2-X^2=0.81\left(X_n^2-X^2\right).$$

The deviation of the squared thickness keeps its sign and shrinks by the factor 0.81 in every cycle. Repeating the step $n-1$ times gives

$$X_n^2-X^2=0.81^{\,n-1}\left(X_1^2-X^2\right). \tag{3}$$

If the first hot period begins at thickness $x_0$, then $X_1^2=x_0^2+k\,dt$. Since $k\,dt=0.19X^2$,

$$X_1^2-X^2=x_0^2+0.19X^2-X^2=x_0^2-0.81X^2 .$$

Inserting this in (3) yields

$$X_n^2=X^2+0.81^{\,n-1}\left(x_0^2-0.81X^2\right).$$

The last term vanishes as $n$ grows, whatever $x_0$ is. A thin scale thickens towards $X$. If the first hot period begins at a thickness above $0.9X$, the thickness before each loss falls towards $X$, because each loss exceeds the growth that follows it.

For bare metal, $x_0=0$ and

$$X_n=X\sqrt{1-0.81^{\,n}} . \tag{4}$$

The thickness is within 1 percent of $X$ when $X_n\ge0.99X$. Squaring (4) turns this into

$$1-0.81^{\,n}\ge0.9801,\qquad 0.81^{\,n}\le0.0199 .$$

Taking logarithms, and reversing the inequality on division by the negative number $\ln0.81$,

$$n\ge\frac{\ln0.0199}{\ln0.81}=18.6 .$$

The first whole number that satisfies this is 19 cycles. The count does not depend on $k$ or $dt$, which set the scale of thickness but not the contraction factor.

### 3. A general lost fraction

If a fraction $q$ of the thickness is lost, $1-q$ remains, and 0.81 in (1) is replaced by $(1-q)^2$. The steady condition becomes $X^2[1-(1-q)^2]=k\,dt$. Since $1-(1-q)^2=2q-q^2=q(2-q)$,

$$X=\sqrt{\frac{k\,dt}{q(2-q)}} . \tag{5}$$

For $q=0.30$ the denominator is $0.30\times1.70=0.51$, and $X=1.40\sqrt{k\,dt}$.

For small $q$, equation (5) tends to $\sqrt{k\,dt/(2q)}$. The same limit follows from a direct balance. The thickness hardly changes during one cycle, so the growth per cycle is nearly $k\,dt/(2X)$. Setting this equal to the loss $qX$ gives $X^2=k\,dt/(2q)$. At $q=0.10$ this approximation gives $2.24\sqrt{k\,dt}$, which is 2.5 percent below the full result.

As $q\to0$ the steady thickness grows without limit, and so does the number of cycles needed to approach it, because the contraction factor $(1-q)^2$ tends to one. Without loss there is no steady state, and ordinary parabolic growth returns. As $q\to1$ the whole scale is lost in each cycle, and $X\to\sqrt{k\,dt}$, the growth of a single hot period from bare metal.

A steady thickness does not mean that oxidation has stopped. Each cycle forms and sheds the amount

$$qX=\sqrt{k\,dt}\,\sqrt{\frac{q}{2-q}},$$

so the total metal consumed rises linearly with the number of cycles. Dividing by $dt$ gives the loss per unit of hot time, which varies as $1/\sqrt{dt}$ when $k$ and $q$ are held fixed. Under that condition, frequent short cycles consume more metal than a few long ones with the same total hot time.

### 4. An alumina scale

The numbers represent a poorly adherent alumina scale on an alloy of the NiCrAl type, held at 1373 K. The value $k=0.10\ \mu\mathrm{m}^2/\mathrm{h}$ is a rough typical one. The loss of 10 percent per cycle is imposed, not calculated from the stresses in the scale. With $dt=1.0$ h,

$$\sqrt{k\,dt}=\sqrt{0.10}\ \mu\mathrm{m}=0.316\ \mu\mathrm{m},$$

$$X=\sqrt{\frac{0.10}{0.19}}\ \mu\mathrm{m}=0.725\ \mu\mathrm{m}=725\ \mathrm{nm}.$$

After the loss, 0.653 µm remains, and 0.0725 µm has been shed. The balance closes in squared thickness: $0.7255^2-0.6529^2=0.100$ in µm², which is $k\,dt$.

From bare metal, equation (4) gives 0.316 µm before the first loss, 0.585 µm before the fifth, 0.680 µm before the tenth and 0.720 µm before the twentieth.

As a test of the recursion, the equation $dx/dt=k/(2x)$ was integrated numerically through 70 cycles, with 10 percent removed after each. One run began at 0.001 µm and the other at 3.0 µm. Both ended within one part in $10^5$ of equation (2).

The cost of spalling shows in the amount of oxide formed. In 100 h of uninterrupted growth from bare metal, the scale would reach $\sqrt{0.10\times100}=3.16$ µm. One hundred steady cycles contain the same hot time and form $100\times0.0725=7.25$ µm of oxide, although the scale on the part never exceeds 0.73 µm. Starting from bare metal, as the uninterrupted scale did, the 100 cycles form 7.73 µm.

### How far the simplifications move the answer

Each estimate below changes one assumption and keeps the other settings of the example. The shifts are relative to $X=0.7255$ µm and are not meant to be added.

**Loss in patches.** Suppose that 10 percent of the area, chosen at random, falls off down to bare metal, while the rest stays whole. Just before a loss, a patch has grown for $n$ hot periods if it was stripped $n$ losses ago, with probability 0.1, and then survived $n-1$ losses, with probability $0.9^{\,n-1}$. Its thickness is $\sqrt{n\,k\,dt}$, so the mean thickness is

$$\bar X=\sum_{n=1}^{\infty}0.1\times0.9^{\,n-1}\sqrt{n\,k\,dt}=0.903\ \mu\mathrm{m}.$$

This is 24.5 percent above $X$. A random simulation of 200 000 patches over 150 cycles gave 0.904 µm. The difference from uniform thinning can be seen in the mean square thickness. Stripping 10 percent of the area removes 10 percent of the mean square, so its steady value is $k\,dt/0.10$. Uniform thinning removes 19 percent, and its steady value is $k\,dt/0.19$. Losing the same fraction of the oxide on average therefore does not imply the same steady thickness.

**Growth slower than parabolic.** Let the scale obey $x^3=Kt$ instead, with $K$ chosen to give the same 3.162 µm at 100 h:

$$K=\frac{3.162^3}{100}=0.316\ \mu\mathrm{m}^3/\mathrm{h}.$$

Assume again that the rate depends on the present thickness alone. A hot period then adds $K\,dt$ to the cube of the thickness, and the loss leaves $0.9^3=0.729$ of that cube. Hence $X^3(1-0.729)=K\,dt$, and

$$X=\left(\frac{0.316}{0.271}\right)^{1/3}\mu\mathrm{m}=1.05\ \mu\mathrm{m},$$

which is 45 percent higher. The reason lies in the growth rates. The cubic law gives $dx/dt=K/(3x^2)$, and its ratio to the parabolic rate is $2K/(3kx)$, or 2.1 µm divided by $x$. The cubic scale thus grows faster wherever $x$ is below 2.1 µm, and the cycled scale stays in that range. A constant fitted to a long isothermal test can therefore mislead when it is applied to a thin, repeatedly renewed scale. The size and even the sign of the shift depend on where the two laws are matched. For a match at time $t_m$, $K=k^{3/2}\sqrt{t_m}$, so the cubic result varies as $t_m^{1/6}$. A match at 1 h instead of 100 h would give 0.49 µm, which is below the parabolic value. The sign also depends on why growth is slower than parabolic. The same isothermal curve results if the parabolic constant falls with the age of the scale, as it would when the oxide grains coarsen, so that cycle $n$ adds $(K\,dt)^{2/3}\left[n^{2/3}-(n-1)^{2/3}\right]$ to $x^2$. With the match at 100 h and the same uniform loss, the thickness before loss is then 0.91 µm at cycle 10, 0.60 µm at cycle 100 and 0.40 µm at cycle 1000. It falls below the parabolic value, and no steady state is reached.

**A lost fraction that depends on thickness.** In an elastic scale under equal stress $\sigma$ in both in-plane directions, each in-plane strain is $(1-\nu)\sigma/E$, where $E$ is Young's modulus and $\nu$ is Poisson's ratio. The energy per volume is $(1-\nu)\sigma^2/E$, and the energy per area is this times $x$. At a given stress, a thicker scale thus stores more energy that could drive spalling. This suggests a lost fraction that rises with thickness, though it does not fix the law. As a trial, take the fraction proportional to $x$ and equal to 10 percent at 1 µm. With $X$ in µm, the steady condition is

$$X^2\left[1-(1-0.1X)^2\right]=0.10 ,$$

with the solution $X=0.805$ µm, 11 percent higher. The fraction lost there is 8.05 percent, which is why the scale is thicker than under a fixed 10 percent loss.

**Temperature.** Let $k$ vary as $\exp(-E_a/k_BT)$, where $k_B$ is Boltzmann's constant and the activation energy $E_a$ is roughly 3.5 eV. A furnace that is 10 K too hot multiplies $k$ by about 1.24. Since $X$ varies as $\sqrt k$, it rises by the factor $\sqrt{1.24}=1.11$, or about 11 percent. The ramps matter far less. Two linear ramps of 5 min each, between 293 K and 1373 K, add as much growth as about 0.40 min at full temperature. The factor $\sqrt{1+0.40/60}$ raises $X$ by about 0.3 percent.

**Use of aluminium.** The oxide has a density of 3.98 g/cm³ and contains 52.9 percent aluminium by weight. The loss of 0.0725 µm, or $7.25\times10^{-6}$ cm, therefore removes

$$7.25\times10^{-6}\times3.98\times0.529\ \mathrm{g/cm^2}=0.0153\ \mathrm{mg/cm^2}$$

of aluminium per cycle from each face. Over 1000 cycles from bare metal, including the scale still attached, the use is 15.4 mg/cm². A sheet 3.0 mm thick, with a rough density of 7.8 g/cm³ and 5 percent aluminium by weight, holds $0.15\times7.8\times0.05$ g/cm², or 58.5 mg/cm², for each face. If the scale remained alumina throughout, about 26 percent of the store would then be gone. This is a balance for the whole sheet, not a prediction of its life. Aluminium must diffuse through the alloy to reach the surface, and the surface can run short while much of the store is still inside. For a constant flux $J$ drawn from a thick single-phase alloy with initial aluminium concentration $C_0$ and diffusivity $D$, the surface concentration reaches zero at $t=\pi D C_0^2/(4J^2)$. Here $C_0=0.39$ g/cm³ and $J=0.0153$ mg/cm² per hour. A rough $D$ of $1.2\times10^{-10}$ cm²/s for aluminium in nickel at 1373 K gives about 220 cycles, and $3\times10^{-10}$ cm²/s gives about 550. This estimate ignores surface recession and aluminium-rich phases, but it suggests that this alloy would stop forming alumina well before 1000 cycles. The model keeps $k$ constant throughout. It cannot describe the stage at which the alloy holds too little aluminium to renew an alumina scale.

### Comparison with real scales

A thickness of a few micrometres after 100 h near 1373 K is a reasonable size for alumina, so the chosen $k$ is not far from typical. A loss of 10 percent in every one-hour cycle is severe. It suits a poorly adherent scale, and would be far too large for a scale that adheres well. Real spalling often exposes bare metal in patches, and alumina often grows more slowly at long times than a parabola predicts. Freshly exposed metal can also form faster-growing oxides before a continuous alumina layer is established, which the model leaves out. Of the changes in $X$ estimated here, the growth law gives the largest, 45 percent, followed by patchy loss with 24.5 percent. With the growth laws matched at 100 h and a cubic rate that depends on thickness alone, both changes raise the thickness, and together they give a mean of about 1.3 µm. If the slower growth comes from ageing of the scale instead, the thickness under uniform loss falls below 0.73 µm within some tens of cycles. For such a scale, the 0.73 µm of the model therefore gives only the order of magnitude, about one micrometre. The coefficient 2.29 itself belongs to parabolic growth with uniform loss of a fixed 10 percent. The numerical output below lists the main values of this example.

## Computed values

```
parabolic constant k (input): 0.10 um^2/h
hot time per cycle dt (input): 1.0 h
lost fraction of thickness (input): 10 percent
sqrt(k dt): 0.3162 um
steady factor X/sqrt(k dt): 2.2942
factor from integrated cycles: 2.2942
steady thickness before loss X: 0.7255 um = 725 nm
steady thickness after loss: 0.6529 um
oxide lost per cycle: 0.0725 um
age of uninterrupted scale of thickness X: 5.26 h
preloss thickness, cycle 1, from bare: 0.3162 um
preloss thickness, cycle 5, from bare: 0.5855 um
preloss thickness, cycle 10, from bare: 0.6799 um
preloss thickness, cycle 20, from bare: 0.7201 um
cycles to come within 1 percent of X: 19
steady factor for 30 percent loss: 1.4003
patchy spalling, mean before loss: 0.9033 um
patchy spalling, random simulation: 0.9043 um
patchy spalling, change from X: +24.5 percent
matching thickness at 100 h: 3.162 um
cubic constant K: 0.3162 um^3/h
cubic growth, thickness before loss: 1.0528 um
cubic growth, change from X: +45.1 percent
loss proportional to thickness, before loss: 0.8046 um
loss proportional, fraction lost there: 8.05 percent
loss proportional, change from X: +10.9 percent
hot temperature (input): 1373.15 K
cold temperature (input): 293.15 K
activation energy (rough input): 3.5 eV
k ratio for 10 K too hot: 1.238
10 K too hot, change from X: +11.3 percent
each ramp lasts (input): 5 min
two ramps, equivalent extra hot time: 0.403 min
two ramps, change from X: +0.34 percent
oxide density (input): 3.98 g/cm3
alloy density (rough input): 7.8 g/cm3
aluminium in alloy (input): 5 wt percent
aluminium in oxide: 52.9 wt percent
sheet thickness (input): 3.0 mm
aluminium used per cycle and face: 0.0153 mg/cm2
aluminium used in 1000 cycles per face: 15.38 mg/cm2
aluminium store per face: 58.5 mg/cm2
share of store used in 1000 cycles: 26.3 percent
```
